\section*{Virtual-ground and Sawyer-Tower measurement of small ferroelectric capacitors}

\section{Definitions and conventions}

A ferroelectric film of area $S$ has one electrode driven at voltage $V(t)$. The other electrode, the sense node, is at voltage $v(t)$. Both are measured from ground, so the film voltage is $V_F=V-v$. The film charge $Q$ is counted positive when positive charge has passed from the drive side into the sense node, and the film current is $i=dQ/dt$.

A cable of capacitance $C_c$ joins the sense node to ground. In a Sawyer-Tower circuit a sense capacitor $C_s$ also runs from that node to ground, and $v$ is the signal. In a virtual-ground circuit the node is the inverting input of an amplifier whose other input is grounded. A feedback capacitor $C_f$ joins the node to the amplifier output, and the output voltage $u$ is the signal.

Loops are taken as symmetric and centred, so that $v=u=0$ belongs to $Q=0$ and no integration constants appear. Readout draws no current. By accuracy is meant freedom from systematic error in charge; random noise is treated separately.

\section{Where the cable charge goes}

In the Sawyer-Tower circuit, the film current charges two capacitors in parallel:
\begin{equation}
i=C_s\frac{dv}{dt}+C_c\frac{dv}{dt}.
\end{equation}
Integrating over time gives $Q=(C_s+C_c)v$. A user who ignores the cable reports $C_sv$, which is
\begin{equation}
C_sv=Q-C_cv=\frac{C_s}{C_s+C_c}\,Q .
\label{eq:st}
\end{equation}
For $C_c=C_s$ half the charge is missed.

In the virtual-ground circuit the voltage across the feedback capacitor is $v-u$, so
\begin{equation}
i=C_c\frac{dv}{dt}+C_f\left(\frac{dv}{dt}-\frac{du}{dt}\right).
\end{equation}
Integration gives $Q=C_cv+C_f(v-u)$. Moving the terms in $v$ to the other side,
\begin{equation}
-C_fu=Q-(C_f+C_c)v .
\label{eq:vg}
\end{equation}
The left side is the reported charge; the minus sign reflects the inverting amplifier.

In both circuits the cable takes a charge $C_cv$. The difference lies in the role of $v$. Sawyer-Tower needs a visible $v$, because $v$ is its signal. The virtual ground carries the signal in $u$, and feedback holds $v$ near zero. A cable whose voltage hardly changes takes hardly any charge, as long as $C_cv$ stays small compared with $Q$.

At amplifier gain $A$, defined by $u=-Av$, we have $v=-u/A$. Write the reading as $R=-C_fu$, so that $u=-R/C_f$ and $v=R/(AC_f)$. Equation~\eqref{eq:vg} becomes
\begin{equation}
R=Q-\frac{C_f+C_c}{AC_f}R
\quad\Longrightarrow\quad
\frac{R}{Q}=\frac{1}{1+(1+C_c/C_f)/A}.
\label{eq:gain}
\end{equation}
For equal capacitors and $A=10^5$ the static error is about $2/10^5$, or 0.002\% of the film charge. For sinusoidal signals the same formula holds with complex $A$.

Another reading of this result follows from the charge on the feedback capacitor, $C_f(v-u)=C_f(1+A)v$. Seen from the node, $C_f$ acts like a grounded capacitor $(1+A)C_f$, which swamps the cable. Yet the output is still close to $-Q/C_f$. Sawyer-Tower has no such separation between a large node capacitance and a large signal.

\section{The back voltage}

The Sawyer-Tower signal is also subtracted from the drive. For drive amplitude $V_0$, the peak film voltage $V_p$ satisfies
\begin{equation}
V_p+\frac{Q(V_p)}{C_s+C_c}=V_0 .
\label{eq:back}
\end{equation}
This is a second error, distinct from the cable loss: the film itself undergoes a smaller excursion. Plotting against $V-v$ corrects the voltage axis but does not restore the missing part of the excursion.

To size it, a film law is needed. Let the film consist of independent two-state regions. A region with coercive voltage $c$ switches up at $V_F=c$ and down at $V_F=-c$. Let $F(x)$ be the fraction with $c<x$, taken from a normal distribution lying almost wholly at positive voltages. After cycling between $\pm V_p$, a rising branch starts with the fraction $F(V_p)$ pointing down. At voltage $V_F$, a fraction $F(V_F)$ has switched up and $F(V_p)-F(V_F)$ remains down. Regions with $c>V_p$ never switch and are assumed balanced. The net fraction is
\begin{equation}
F(V_F)-[F(V_p)-F(V_F)]=2F(V_F)-F(V_p).
\end{equation}
With saturation polarization $P_s$ and linear capacitance $C_F$,
\begin{equation}
Q=SP_s[2F(V_F)-F(V_p)]+C_FV_F .
\label{eq:film}
\end{equation}
The falling branch follows by reversing the signs of $Q$ and $V_F$. Equations~\eqref{eq:st} and \eqref{eq:vg} do not depend on this film law.

\section{How large the errors are}

The example is a $10\,\mu\mathrm{m}\times10\,\mu\mathrm{m}$, 10 nm thick Hf$_{0.5}$Zr$_{0.5}$O$_2$ film with TaN electrodes. Rough typical values are used: $P_s=20\,\mu\mathrm{C/cm^2}$, relative permittivity 30, mean coercive voltage 1.0 V and distribution width 0.2 V. Hence $SP_s=20$ pC and $C_F=2.656$ pF. The drive is a 3 V, 1 kHz triangle, and $C_s=C_f=C_c=100$ pF.

At full drive all regions are switched, so
\begin{equation}
Q_0=20\,\mathrm{pC}+(2.656\,\mathrm{pF})(3\,\mathrm{V})
=27.97\,\mathrm{pC}.
\end{equation}
In Sawyer-Tower, solving Eq.~\eqref{eq:back} gives $V_p=2.862$ V and an actual film charge of 27.60 pC. The signal is $27.60/200=0.138$ V, and the uncorrected reading is 13.80 pC. This is 50.7\% below $Q_0$. The cable halves the reading; the back voltage accounts for the rest.

The virtual-ground reading, from integrating the circuit equations with an amplifier of dc gain $10^5$ and gain-bandwidth product 10 MHz, is 27.967 pC. Its error at the drive peak is 0.0057\% of $Q_0$.

The remanent charge, read where the drive crosses zero, shows the two Sawyer-Tower errors together. On the falling branch at $V=0$ we have $V_F=-v$, and no region has yet switched back. Therefore
\begin{equation}
(C_s+C_c)v=SP_s-C_Fv
\quad\Longrightarrow\quad
v=\frac{SP_s}{C_s+C_c+C_F}.
\end{equation}
This gives $20/202.656=0.0987$ V and a reading of 9.87 pC, against a true remanent charge of 20.00 pC. The virtual ground reads 20.00 pC.

The coercive voltage behaves differently. Where $Q=0$, Eq.~\eqref{eq:st} gives $v=0$, so the drive voltage equals the film voltage. For a saturated loop Sawyer-Tower therefore finds the right zero-charge voltage, 0.968 V here, while its charge scale is wrong by a factor of two. A plausible coercive voltage is no evidence that the polarization is correct.

Changing the cable, with drive and all other components fixed, isolates its effect:

\begin{center}
\begin{tabular}{ccc}
$C_c$ (pF) & Sawyer-Tower (pC) & Virtual ground (pC)\\
0 & 27.25 & 27.968\\
100 & 13.80 & 27.967\\
200 & 9.24 & 27.966
\end{tabular}
\end{center}

Without a cable, Sawyer-Tower is still 2.6\% below $Q_0$, because its back voltage has risen to 0.272 V. With 200 pF it reads about one third of $Q_0$.

\section{Why a larger sense capacitor is not enough}

The cable error in Eq.~\eqref{eq:st}, relative to the film charge, is $\epsilon=C_c/(C_s+C_c)$. Increasing $C_s$ reduces it, but since $1/(C_s+C_c)=\epsilon/C_c$, the signal is
\begin{equation}
v=\frac{Q}{C_s+C_c}=\epsilon\,\frac{Q}{C_c}.
\end{equation}
A tenfold reduction of the cable error costs a tenfold reduction of signal at fixed $Q$.

Suppose the voltage is read with an error of magnitude $\delta V$. In the worst case it lowers the reading to $C_s(v-\delta V)$. With $X=C_s+C_c$, the relative shortfall is
\begin{align}
\eta&=\frac{Q-C_s(Q/X-\delta V)}{Q}
=1-\frac{C_s}{X}+\frac{C_s\delta V}{Q}\nonumber\\
&=\frac{C_c}{X}+\frac{(X-C_c)\delta V}{Q}.
\end{align}
The last step uses $C_s=X-C_c$. Neglecting the small change of $Q$ with back voltage,
\begin{equation}
\frac{d\eta}{dX}=-\frac{C_c}{X^2}+\frac{\delta V}{Q}=0
\quad\Longrightarrow\quad
X=\sqrt{\frac{C_cQ}{\delta V}} .
\end{equation}
The second derivative, $2C_c/X^3$, is positive, so this is a minimum. At this $X$, both $C_c/X$ and $X\delta V/Q$ equal $\sqrt{C_c\delta V/Q}$. Thus
\begin{equation}
\eta_{\min}=2\sqrt{\frac{C_c\delta V}{Q}}-\frac{C_c\delta V}{Q},
\label{eq:floor}
\end{equation}
provided $C_c\delta V<Q$, which makes $C_s$ positive.

For $\delta V=0.5$ mV, $C_c\delta V/Q_0=0.05/27.97=0.00179$, and Eq.~\eqref{eq:floor} gives 8.3\%. A numerical minimization that includes the back voltage gives 8.28\%, at $C_s=2.27$ nF and a signal of 11.8 mV. For a film of 100 times the area, with the same cable and reading error, the minimum is 0.85\%. When the first term dominates, the error floor varies as $Q^{-1/2}$. This is why the problem belongs to small capacitors.

The same $\delta V$ at the virtual-ground output gives a charge error $C_f\delta V=0.05$ pC, or 0.18\% of $Q_0$. No large capacitor is needed to suppress the cable, so the signal stays at $27.97/100=0.28$ V.

Calibration narrows the gap. If the cable is assumed to be $C_c-\delta C$, the Sawyer-Tower user reports $(C_s+C_c-\delta C)v$, which is low by the fraction $\delta C/(C_s+C_c)$. A 10 pF mistake in the present cable leaves a 5.0\% error relative to the actual film charge. With a stable and accurately measured $C_c$, this error can be made small. The virtual ground's advantage is that it does not require that knowledge.

\section{The speed limit of the virtual ground}

An amplifier with dc gain $A_0$ and angular gain-bandwidth product $\omega_t$ is modelled by
\begin{equation}
\frac{du}{dt}=-\omega_tv-\frac{\omega_t}{A_0}u
\quad\Longrightarrow\quad
v=-\frac{1}{\omega_t}\frac{du}{dt}-\frac{u}{A_0}.
\end{equation}
Differentiating Eq.~\eqref{eq:vg} gives $-C_f\,du/dt=i-(C_f+C_c)\,dv/dt$. If the current changes slowly compared with the circuit response, the last term is small and $du/dt\simeq-i/C_f$. Then
\begin{equation}
v\simeq\frac{i}{C_f\omega_t}-\frac{u}{A_0}.
\label{eq:node}
\end{equation}
The node moves most during switching, when the current is largest. Neglecting the $u/A_0$ term there, Eq.~\eqref{eq:vg} gives the largest charge error
\begin{equation}
\Delta Q_{\max}\simeq\left(1+\frac{C_c}{C_f}\right)
\frac{i_{\max}}{\omega_t}.
\label{eq:speed}
\end{equation}

Here $i_{\max}=0.989\,\mu$A and $\omega_t=2\pi\times10^7\,\mathrm{s^{-1}}$, so the first term of Eq.~\eqref{eq:node} is 0.157 mV. Integration gives a largest node voltage of 0.158 mV, about 900 times below the Sawyer-Tower signal. The associated charge error, relative to the charge actually on the film, is $200\,\mathrm{pF}\times0.158\,\mathrm{mV}=0.032$ pC, or 0.11\% of $Q_0$. If the loop is plotted against $V$ instead of $V-v$, the small voltage error raises the largest departure from the ideal loop to 0.16\% of $Q_0$. At the drive peak the film current is smaller and the node voltage falls to 7.9 $\mu$V, which explains the much smaller error there.

For a triangular drive of fixed amplitude and a film law independent of rate, $i_{\max}$ is proportional to frequency. Equation~\eqref{eq:speed} then predicts an error of 1\% of $Q_0$, again relative to the actual film charge, at 8.9 kHz, and integration at that frequency gives 1.00\%. This error is chiefly a delay: subtracting a term proportional to $i=dQ/dt$ shifts the recorded charge in time by $(1+C_c/C_f)/\omega_t$, or 32 ns here. It distorts the steep part of the loop before it alters the height. The cable still matters, since a larger $C_c$ lengthens the delay. When switching is as fast as the circuit response, Eq.~\eqref{eq:node} fails and the node is no longer a good virtual ground.

\section{Errors the virtual ground does not remove}

\textbf{Amplifier noise.} Let the amplifier have input voltage noise $e$. At high gain the feedback forces $v=e$. For a linear film $Q=C_F(V-e)$, and Eq.~\eqref{eq:vg} becomes
\begin{equation}
-C_fu=C_FV-(C_f+C_c+C_F)e .
\end{equation}
A Sawyer-Tower circuit read through a follower with the same noise, and corrected for its cable, has charge noise $(C_s+C_c)e$. For 10 $\mu$V rms these are 2.03 fC and 2.00 fC. With equal capacitors the virtual ground is slightly noisier on the flat parts of the loop. During switching, $C_F$ must be replaced by the differential film capacitance, which is at most $0.989\,\mu\mathrm{A}/(12\,\mathrm{V/ms})=82$ pF, and the noise rises to about 2.8 fC. The benefit of the virtual ground is in systematic error.

\textbf{Bridging capacitance.} A stray capacitance $C_b$ directly between drive and sense leads injects a charge $C_bV$ when $v$ is near zero. No circuit at the sense node can distinguish this from linear film charge. A value of 0.05 pF adds 0.15 pC, or 0.54\% of $Q_0$, far more than the finite-gain error.

\textbf{Drift and loading.} A bias current of 10 pA adds 10 fC per cycle, so the integrator must be reset or given a slow discharge path. Sawyer-Tower has its own loading problem: an unbuffered 10 M$\Omega$ oscilloscope across 200 pF gives a decay time of 2.0 ms, not long compared with the 0.5 ms half cycle.

\section{The model beside a real film}

The film parameters are rough values for hafnium-zirconium oxide, and 100 pF is a reasonable rough figure for a metre of coaxial cable. The peak field of 3.0 MV/cm is high, two thirds of an assumed breakdown field of 4.5 MV/cm. Leakage at an assumed $10^{-4}\,\mathrm{A/cm^2}$ throughout a half cycle would pass at most 0.05 pC, or 0.18\% of $Q_0$; both circuits count it as charge. A TaN lead of resistivity $200\,\mu\Omega\,$cm, thickness 20 nm and length ten times its width has a resistance of 1 k$\Omega$ and drops about 1 mV at peak current. Real films break the assumption of instantaneous switching. At this sweep rate a switching delay of 100 ns shifts the coercive voltage by about 1.2 mV; a delay of 10 $\mu$s would shift it by roughly 0.1 V, by an amount that depends on how the delay is distributed, and call for a different film law. Real loops may also be off-centre, in which case the charge origin must be set separately. Neither departure changes the cable-charge balance.

\section{What to do}

For a small film on a cable that is long, movable or poorly known, use a virtual ground and check Eq.~\eqref{eq:speed} with the largest switching current, not merely the drive frequency. Choose $C_f$ so that $Q/C_f$ fills a useful part of the output range. Making it smaller raises the signal but also raises $C_c/C_f$, and with it the delay. Calibrate $C_f$, because a fractional error in its value passes directly into the reported charge.

A direct diagnostic is to add a known capacitor from the sense node to ground. In the example, an extra 100 pF lowers the Sawyer-Tower reading at the drive peak from 13.80 to 9.24 pC and changes the virtual-ground reading there by less than 0.001 pC. On the steep part of the loop, where the added delay matters most, the virtual-ground reading changes by up to about 0.016 pC. A visible change in a virtual-ground reading points to insufficient loop gain at the speed of the measurement. Measure the bridging charge with the film disconnected but the leads in place, and subtract it.

If Sawyer-Tower must be used, buffer the node, measure the total capacitance $C_s+C_c$ in place, compute charge with that total, and plot it against $V-v$. For large films, where $C_s$ can greatly exceed $C_c$ while the signal remains readable, this can be sufficient. The numerical output below lists the main values used here.

\section*{Numbers as computed}
\begin{verbatim}
Film: side 10 um, thickness 10 nm
Ps 20 uC/cm2, relative permittivity 30
Coercive voltage mean 1.0 V, width 0.2 V
Linear film capacitance 2.656 pF
Drive amplitude 3.0 V, frequency 1.0 kHz
Cs 100 pF, Cf 100 pF, cable 100 pF
Amplifier dc gain 1e+05, gain-bandwidth 10 MHz
Full-drive peak film charge 27.969 pC
Full-drive peak charge density 27.97 uC/cm2
ST sense voltage at peak 138.01 mV
ST peak film voltage 2.8620 V
ST actual peak film charge 27.602 pC
ST uncorrected peak reading 13.801 pC
ST error against full-drive charge -50.66 %
VG peak reading 27.9672 pC
VG error at peak -0.0057 %
Remanent charge true, ST, VG: 20.000, 9.869, 20.001 pC
Zero-charge voltage true, ST, VG: 0.9676, 0.9676, 0.9682 V
Cable 0 pF: ST reads 27.245 pC, VG reads 27.9680 pC
Cable 100 pF: ST reads 13.801 pC, VG reads 27.9672 pC
Cable 200 pF: ST reads 9.241 pC, VG reads 27.9664 pC
ST error, cable assumed 90 pF: -5.00 %
Peak film current 0.989 uA
VG largest node voltage 0.1577 mV
VG node voltage at drive peak 7.87 uV
VG largest charge error on branch 0.113 %
Drive frequency for 1 % VG error 8.88 kHz
Simulated VG error at that frequency 1.000 %
Voltage reading error 0.5 mV
Best ST sense capacitor 2.27 nF, error 8.28 %
ST signal with that capacitor 11.81 mV
100 times area: best Cs 23.55 nF, error 0.85 %
VG error from voltage reading 0.179 %
Amplifier noise 10.0 uV rms in 1 MHz
Charge noise ST 2.000 fC, VG 2.027 fC
Leakage at 1e-04 A/cm2, half cycle: at most 0.050 pC
Peak field 3.0 MV/cm, rough breakdown 4.5 MV/cm
TaN resistivity 200 uOhm cm, thickness 20 nm, 10 squares
TaN lead 1000 ohm, peak drop 0.989 mV
Bridging 0.05 pF adds 0.150 pC, 0.54 % at peak
Bias 10 pA adds 10.0 fC per cycle
Thermal charge noise scale at 300 K 0.91 fC
Switching time 100 ns: voltage shift 1.20 mV
Cable 1 m: delay 5.0 ns, voltage shift 0.060 mV
Unbuffered 10 Mohm scope: ST decay time 2.00 ms, half cycle 0.50 ms
\end{verbatim}
